# Surface reaction and mass transfer in series in film deposition: a program that tests the result

```python
"""Deposition by a first-order surface reaction behind a gas film.

Result under test: J = C / (1/k + 1/h), Da = k/h, where
  J  flux of precursor into the surface (1/cm2/s)
  C  precursor concentration outside the film (1/cm3)
  k  surface rate constant (cm/s)
  h  mass-transfer coefficient D/delta (cm/s)
  D  diffusivity (cm2/s), delta film thickness (cm)
The shares 1/(1+Da) and Da/(1+Da) of the total resistance belong to
reaction and transport. Example: silicon epitaxy from a dilute
chlorosilane in hydrogen at 1 atm, with rough round parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

KB_EV = const.k / const.e          # eV/K
PRESSURE = const.atm               # Pa
X_BULK = 2e-3                      # precursor mole fraction
K0, EA = 1e7, 1.7                  # cm/s, eV
D_REF, T_REF, M = 5.0, 1400.0, 1.75
DELTA = 1.0                        # film thickness, cm
N_SI = 5e22                        # silicon atoms per cm3
HEIGHT, SPEED, WAFER = 2.5, 50.0, 10.0   # cm, cm/s, cm
T_EDGE, ALPHA = 700.0, 0.5         # cold film edge (K), thermal diffusion factor (low for SiCl4 in H2, understates the flux loss)
K_ETCH = 0.5                       # equilibrium constant SiCl2+H2 = Si+2HCl
MASS_U = 170.0                     # molecular mass of SiCl4, u


def rate_constant(T):
    return K0 * np.exp(-EA / (KB_EV * T))


def diffusivity(T):
    return D_REF * (T / T_REF) ** M


def gas_density(T):
    return PRESSURE / (const.k * T) * 1e-6


def series_flux(k, h, C):
    return C / (1 / k + 1 / h)


def film_system(k, D, C, C_eq=0.0, n=40):
    """Finite-volume balance dc/dt = A c + s; node 0 is the surface."""
    dz = DELTA / n
    A = (np.diag(np.full(n, -2.0)) + np.diag(np.ones(n - 1), 1)
         + np.diag(np.ones(n - 1), -1)) * D / dz**2
    A[0, 1] = 2 * D / dz**2
    A[0, 0] = -2 * D / dz**2 - 2 * k / dz
    s = np.zeros(n)
    s[-1] = D * C / dz**2
    s[0] += 2 * k * C_eq / dz
    return A, s


def film_flux(k, D, C, C_eq=0.0):
    A, s = film_system(k, D, C, C_eq)
    return k * (np.linalg.solve(A, -s)[0] - C_eq)


# Series law, limiting-resistance error and sensitivities over six decades
for Da in (1e-3, 0.1, 0.5, 1.0, 3.0, 30.0, 1e3):
    h = D_REF / DELTA
    k = Da * h
    J = film_flux(k, D_REF, 1.0)
    assert abs(J / series_flux(k, h, 1.0) - 1) < 1e-8
    assert abs(min(k, h) / J - (1 + min(Da, 1 / Da))) < 1e-7
    e = 1e-3
    sens_k = np.log(film_flux(k * np.exp(e), D_REF, 1.0)
                    / film_flux(k * np.exp(-e), D_REF, 1.0)) / (2 * e)
    sens_h = np.log(film_flux(k, D_REF * np.exp(e), 1.0)
                    / film_flux(k, D_REF * np.exp(-e), 1.0)) / (2 * e)
    assert abs(sens_k - 1 / (1 + Da)) < 1e-6
    assert abs(sens_h - Da / (1 + Da)) < 1e-6


def temperature_flux(T):
    return film_flux(rate_constant(T), diffusivity(T), X_BULK * gas_density(T))


def apparent_energy(T):
    Da = rate_constant(T) * DELTA / diffusivity(T)
    return (EA + M * KB_EV * T * Da) / (1 + Da) - KB_EV * T


def channel(k, D, n=400):
    """Developed laminar channel flow, reactive wall at y=0, inert wall at y=1.
    Returns J/C_mean (cm/s), h (cm/s) and the two lowest eigenvalues."""
    dy = 1 / n
    bi = k * HEIGHT / D
    stiff = (np.diag(np.full(n + 1, 2.0)) - np.diag(np.ones(n), 1)
             - np.diag(np.ones(n), -1)) / dy
    stiff[0, 0] = 1 / dy + bi
    stiff[-1, -1] = 1 / dy
    edges = np.concatenate(([0.0], (np.arange(n) + 0.5) * dy, [1.0]))
    flow = np.diff(3 * edges**2 - 2 * edges**3)
    lam, vec = eigh(stiff, np.diag(flow), subset_by_index=[0, 1])
    c = vec[:, 0]
    mean = flow @ c
    return k * c[0] / mean, k * c[0] / (mean - c[0]), lam


print("INPUTS (rough round values)")
print(f"pressure {PRESSURE:.0f} Pa, mole fraction {X_BULK:.1e}")
print(f"k0 {K0:.1e} cm/s, Ea {EA:.2f} eV")
print(f"D at {T_REF:.0f} K {D_REF:.2f} cm2/s, exponent m {M:.2f}")
print(f"film thickness {DELTA:.2f} cm, Si density {N_SI:.1e} 1/cm3")
print(f"channel height {HEIGHT:.1f} cm, mean hot-gas speed {SPEED:.0f} cm/s")
print(f"wafer length {WAFER:.0f} cm")

print("TABLE: T(K) k(cm/s) h(cm/s) Da growth(um/min) E_app(eV)")
channel_errors = []
for T in (1100.0, 1200.0, 1300.0, 1400.0, 1500.0, 1600.0):
    k, D = rate_constant(T), diffusivity(T)
    h = D / DELTA
    J = series_flux(k, h, X_BULK * gas_density(T))
    dT = 0.5
    slope = KB_EV * T**2 * np.log(temperature_flux(T + dT)
                                  / temperature_flux(T - dT)) / (2 * dT)
    assert abs(slope - apparent_energy(T)) < 1e-4
    k_eff_channel = channel(k, D)[0]
    channel_errors.append(series_flux(k, h, 1.0) / k_eff_channel - 1)
    print(f"{T:.0f} {k:.3f} {h:.2f} {k/h:.3f} {J/N_SI*60e4:.4f} "
          f"{apparent_energy(T):.3f}")
assert max(abs(e) for e in channel_errors) < 0.03

for target in (0.1, 1.0, 10.0):
    T_da = brentq(lambda T: rate_constant(T) * DELTA / diffusivity(T) - target,
                  900, 2000)
    print(f"temperature where Da = {target:g}: {T_da:.0f} K")

# Worked point
T = 1400.0
k, D, c_gas = rate_constant(T), diffusivity(T), gas_density(T)
h, C = D / DELTA, X_BULK * c_gas
Da = k / h
J = series_flux(k, h, C)
k_eff = J / C
print("WORKED POINT, 1400 K")
print(f"kB T {KB_EV*T:.4f} eV, C {C:.3e} 1/cm3")
print(f"1/k {1/k:.4f} s/cm, 1/h {1/h:.4f} s/cm, sum {1/k+1/h:.4f} s/cm")
print(f"k {k:.3f} cm/s, h {h:.3f} cm/s, Da {Da:.3f}")
print(f"J/C {k_eff:.3f} cm/s, J {J:.3e} 1/cm2/s")
print(f"C_s/C {1/(1+Da):.3f}, transport share {Da/(1+Da):.3f}")
print(f"growth rate {J/N_SI*60e4:.3f} um/min")
print(f"growth if only reaction resisted {k*C/N_SI*60e4:.3f} um/min")
print(f"growth if only transport resisted {h*C/N_SI*60e4:.3f} um/min")
speed_th = np.sqrt(8 * const.k * T / (np.pi * MASS_U * const.atomic_mass)) * 100
print(f"reaction probability per wall collision {4*k/speed_th:.1e}")

# Approach to the steady state from an empty film
A, s = film_system(k, D, C)
n = len(s)
augmented = np.zeros((n + 1, n + 1))
augmented[:n, :n], augmented[:n, n] = A, s / C
late = expm(augmented * 10 * DELTA**2 / D)[:n, n] * C
assert abs(k * late[0] / J - 1) < 1e-6
relaxation = -1 / np.linalg.eigvals(A).real.max()
print("NEGLECTED EFFECTS, 1400 K")
print(f"slowest film relaxation time {relaxation:.3f} s")
print(f"growth in that time {J/N_SI*relaxation*1e7:.2f} nm")

# Channel flow: constancy of h, depletion, development of the profile
sh_slow = channel(1e-3 * D / HEIGHT, D)[1] * HEIGHT / D
sh_fast = channel(1e5 * D / HEIGHT, D)[1] * HEIGHT / D
k_eff_ch, h_ch, lam = channel(k, D)
decay_length = SPEED * HEIGHT**2 / (D * lam[0])
assert abs(decay_length / (SPEED * HEIGHT / k_eff) - 1) < 0.03
assert sh_slow > h_ch * HEIGHT / D > sh_fast
print(f"h*height/D: slow reaction {sh_slow:.3f}, fast {sh_fast:.3f}")
print(f"h*height/D: film model {h*HEIGHT/D:.3f}")
print(f"channel h {h_ch:.3f} cm/s, channel J/C {k_eff_ch:.3f} cm/s")
print(f"largest film-model error in table {100*max(map(abs, channel_errors)):.2f} %")
print(f"depletion length: law {SPEED*HEIGHT/k_eff:.1f} cm, "
      f"channel {decay_length:.1f} cm")
print(f"precursor lost along wafer {100*(1-np.exp(-WAFER/decay_length)):.1f} %")
print(f"profile development length "
      f"{SPEED*HEIGHT**2/(D*(lam[1]-lam[0])):.1f} cm")


def shoot(T_edge, alpha, net):
    """Flux from the transport equation integrated outward from the surface.
    net = 1 includes the outward net molar flow of the reaction."""
    slope = (T_edge - T) / DELTA

    def edge_fraction(flux):
        def rhs(z, x):
            Tz = T + slope * z
            return (flux * (1 + net * x) / (gas_density(Tz) * diffusivity(Tz))
                    - alpha * x * slope / Tz)
        sol = solve_ivp(rhs, (0, DELTA), [flux / (k * c_gas)],
                        rtol=1e-10, atol=1e-14)
        return sol.y[0, -1]
    return brentq(lambda f: edge_fraction(f * J) / X_BULK - 1, 0.1, 2.0) * J


def thermal_resistances(alpha):
    """Reaction and transport resistances of the non-isothermal film,
    both multiplied by the gas density at the surface (s/cm)."""
    def integrand(z):
        Tz = T + (T_EDGE - T) * z / DELTA
        return (Tz / T_EDGE)**alpha * c_gas / (gas_density(Tz) * diffusivity(Tz))
    return (T / T_EDGE)**alpha / k, quad(integrand, 0, DELTA)[0]


assert abs(shoot(T, 0.0, 0) / J - 1) < 1e-7
print(f"cold film edge {T_EDGE:.0f} K, assumed low thermal diffusion factor {ALPHA:.1f}")
for alpha in (0.0, ALPHA):
    r_reaction, r_transport = thermal_resistances(alpha)
    J_thermal = C / (r_reaction + r_transport)
    assert abs(shoot(T_EDGE, alpha, 0) / J_thermal - 1) < 1e-6
    print(f"factor {alpha:.1f}: resistances {r_reaction:.4f}, "
          f"{r_transport:.4f} s/cm")
    print(f"  their ratio {r_transport/r_reaction:.3f}, "
          f"flux change {100*(J_thermal/J-1):.1f} %")

J_net = shoot(T, 0.0, 1)
print(f"net molar flow: flux change {100*(J_net/J-1):.3f} %")


# Etching by the four HCl per deposited Si atom, same h; omits HCl freed as other SiCl4 becomes SiCl2, so understated
def equilibrium_concentration(flux):
    return c_gas * (4 * flux / (h * c_gas))**2 / K_ETCH


J_etch = brentq(lambda f: k_eff * (C - equilibrium_concentration(f)) - f, 0, J)
assert abs(film_flux(k, D, C, equilibrium_concentration(J_etch)) / J_etch - 1) < 1e-7
print(f"etching by HCl from deposition alone (K = {K_ETCH:.1f}): flux change {100*(J_etch/J-1):.1f} %")
J_fast = film_flux(k, 1.2 * D, C)
print(f"D larger by 20 %: flux change {100*(J_fast/J-1):.1f} %")
print("tests ok")
```

It prints:

```
INPUTS (rough round values)
pressure 101325 Pa, mole fraction 2.0e-03
k0 1.0e+07 cm/s, Ea 1.70 eV
D at 1400 K 5.00 cm2/s, exponent m 1.75
film thickness 1.00 cm, Si density 5.0e+22 1/cm3
channel height 2.5 cm, mean hot-gas speed 50 cm/s
wafer length 10 cm
TABLE: T(K) k(cm/s) h(cm/s) Da growth(um/min) E_app(eV)
1100 0.163 3.28 0.050 0.0248 1.533
1200 0.725 3.82 0.190 0.0894 1.354
1300 2.568 4.39 0.585 0.2195 1.033
1400 7.590 5.00 1.518 0.3792 0.682
1500 19.420 5.64 3.442 0.5133 0.429
1600 44.181 6.32 6.995 0.6083 0.286
temperature where Da = 0.1: 1150 K
temperature where Da = 1: 1354 K
temperature where Da = 10: 1656 K
WORKED POINT, 1400 K
kB T 0.1206 eV, C 1.048e+16 1/cm3
1/k 0.1317 s/cm, 1/h 0.2000 s/cm, sum 0.3317 s/cm
k 7.590 cm/s, h 5.000 cm/s, Da 1.518
J/C 3.014 cm/s, J 3.160e+16 1/cm2/s
C_s/C 0.397, transport share 0.603
growth rate 0.379 um/min
growth if only reaction resisted 0.955 um/min
growth if only transport resisted 0.629 um/min
reaction probability per wall collision 7.3e-04
NEGLECTED EFFECTS, 1400 K
slowest film relaxation time 0.042 s
growth in that time 0.27 nm
h*height/D: slow reaction 2.692, fast 2.430
h*height/D: film model 2.500
channel h 5.067 cm/s, channel J/C 3.039 cm/s
largest film-model error in table 1.37 %
depletion length: law 41.5 cm, channel 41.1 cm
precursor lost along wafer 21.6 %
profile development length 3.7 cm
cold film edge 700 K, assumed low thermal diffusion factor 0.5
factor 0.0: resistances 0.1317, 0.2546 s/cm
  their ratio 1.932, flux change -14.1 %
factor 0.5: resistances 0.1863, 0.3058 s/cm
  their ratio 1.641, flux change -32.6 %
net molar flow: flux change -0.084 %
etching by HCl from deposition alone (K = 0.5): flux change -2.2 %
D larger by 20 %: flux change 11.2 %
tests ok
```
